# Low-frequency permittivity of an alumina–titania laminate with leaky titania: test program

```python
# Result under test: a laminate with equal total thicknesses of insulating
# alumina (relative permittivity EPS_A = 9) and ohmic titania (permittivity
# eps_t, conductivity sigma) has apparent permittivity C*d/(eps0*area) that
# tends to 2*EPS_A = 18 at low frequency, for every eps_t.
# Convention: time factor exp(+i w t), permittivity = real part - i * loss.
# Debye form: eps_inf + step/(1 + i w tau), with
#   eps_inf = 2 EPS_A eps_t/(EPS_A+eps_t), step = 2 EPS_A^2/(EPS_A+eps_t),
#   tau = eps0 (EPS_A+eps_t)/sigma.
# SI units are used inside; engineering units are printed.
import numpy as np
from scipy.constants import epsilon_0 as eps0, e, k as kB, hbar, m_e
from scipy.integrate import solve_ivp, solve_bvp, quad

EPS_A = 9.0
EPS_T = 40.0             # rough value for titania films
SIGMA = 1e-3             # S/m, leaky titania, rough
SIGMA_A = 1e-13          # S/m, good alumina film, rough
T_A, T_T = 8e-9, 10e-9   # layer thicknesses
N_A, N_T = 5, 4          # numbers of layers
D_A, D_T = N_A * T_A, N_T * T_T
D = D_A + D_T
VOLT, TEMP = 2.0, 300.0
LEVELS = 4e26            # defect levels per m^3 in titania, half filled
assert abs(D_A - D_T) < 1e-15

# The stack in cells of 2 nm; True marks titania.
STACK = np.array(([False] * 4 + [True] * 5) * 4 + [False] * 4)
TWO_LAYERS = np.array([False] * 20 + [True] * 20)


def apparent(freq, eps_t=EPS_T, sig_t=SIGMA, sig_a=0.0, cells=STACK):
    """Solve current continuity for all node potentials at unit voltage."""
    w = 2 * np.pi * freq
    c = np.where(cells, eps_t - 1j * sig_t / (w * eps0),
                 EPS_A - 1j * sig_a / (w * eps0))
    matrix = (np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1)
              - np.diag(c[1:-1], -1))
    rhs = np.zeros(len(c) - 1, complex)
    rhs[0] = c[0]
    potential = np.linalg.solve(matrix, rhs)
    return len(c) * c[0] * (1 - potential[0])


def debye_parameters(eps_t, sig_t=SIGMA):
    total = EPS_A + eps_t
    return (2 * EPS_A * eps_t / total, 2 * EPS_A**2 / total,
            eps0 * total / sig_t)


# Spectrum: cell-by-cell solution against the Debye form, two layer orders
for eps_t in (40.0, 400.0, 4000.0):
    eps_inf, step, tau = debye_parameters(eps_t)
    for freq in np.logspace(2, 9, 15):
        formula = eps_inf + step / (1 + 2j * np.pi * freq * tau)
        for cells in (STACK, TWO_LAYERS):
            solved = apparent(freq, eps_t, cells=cells)
            assert abs(solved - formula) < 1e-5
    assert abs(apparent(1.0, eps_t).real - 2 * EPS_A) < 1e-4

eps_inf, step, tau = debye_parameters(EPS_T)
f_relax = 1 / (2 * np.pi * tau)
print("alumina, titania total (nm):", round(D_A * 1e9, 3), round(D_T * 1e9, 3))
print("alumina, titania layer (nm):", round(T_A * 1e9, 3), round(T_T * 1e9, 3))
print("permittivity alumina, titania:", EPS_A, EPS_T)
print(f"titania conductivity (S/cm): {SIGMA / 100:.1e}")
print(f"high-frequency apparent permittivity: {eps_inf:.3f}")
print(f"relaxation step: {step:.3f}")
print(f"relaxation time (us): {tau * 1e6:.3f}")
print(f"relaxation frequency (kHz): {f_relax / 1e3:.1f}")
for freq in (1e3, 1e5, f_relax, 1e6, 1e8):
    value = apparent(freq)
    print(f"at {freq / 1e3:.1f} kHz: real {value.real:.5f}, "
          f"loss {-value.imag:.5f}")
for eps_t in (40.0, 400.0, 4000.0):
    high, _, slow = debye_parameters(eps_t)
    print(f"titania {eps_t:.0f}: high-f {high:.3f}, relax "
          f"{1e-3 / (2 * np.pi * slow):.2f} kHz, "
          f"at 1 kHz {apparent(1e3, eps_t).real:.5f}")

# Bound on the shortfall from 18 that holds for every titania permittivity
bound = EPS_A**2 * 2 * np.pi * 1e3 * eps0 / SIGMA
trial = np.logspace(0, 6, 121)
shortfall = np.array([2 * EPS_A - apparent(1e3, x).real for x in trial])
assert np.all(shortfall <= bound * (1 + 1e-3))
assert shortfall.max() > 0.99 * bound
print(f"bound on shortfall at 1 kHz: {bound:.5f}")
print(f"largest shortfall in scan: {shortfall.max():.5f}, "
      f"at titania permittivity {trial[shortfall.argmax()]:.0f}")

# Voltage step: integrate the nine layer fields, time in units of tau
thick = np.array([T_A, T_T] * 4 + [T_A]) / D
perm = np.array([EPS_A, EPS_T] * 4 + [EPS_A])
cond = np.array([0.0, 1.0] * 4 + [0.0]) * SIGMA * tau / eps0


def field_rate(_, field):
    current = np.sum(thick * cond * field / perm) / np.sum(thick / perm)
    return (current - cond * field) / perm


start = (1 / perm) / np.sum(thick / perm)
times = np.array([0.0, 1.0, 3.0, 20.0])
run = solve_ivp(field_rate, (0, 20), start, t_eval=times,
                rtol=1e-9, atol=1e-11)
assert run.success
charge = EPS_A * run.y[0]
assert np.allclose(charge, 2 * EPS_A - step * np.exp(-times), atol=1e-6)
print("after voltage step, t/tau = 0, 1, 3, 20:",
      " ".join(f"{q:.4f}" for q in charge))

# Conducting alumina: static value and the ratio above which it exceeds 18
ratio_limit = 2 * EPS_A / (EPS_T - EPS_A)
for ratio in (0.1, 0.9 * ratio_limit, 1.1 * ratio_limit, 2.0):
    static = 2 * (EPS_A + ratio**2 * EPS_T) / (1 + ratio)**2
    solved = apparent(f_relax * 1e-3, sig_a=ratio * SIGMA).real
    assert abs(solved - static) < 1e-3
    assert (solved > 2 * EPS_A) == (ratio > ratio_limit)
print(f"conductivity ratio needed to exceed 18: {ratio_limit:.3f}")

# Areal capacitance, field and breakdown
cap = 2 * EPS_A * eps0 / D
field_a = VOLT / D_A
BREAKDOWN = 6e8          # V/m, rough for alumina films
assert field_a < 0.2 * BREAKDOWN
print(f"low-frequency capacitance (uF/cm2): {cap * 100:.4f}")
print(f"alumina field at {VOLT:.0f} V (MV/cm): {field_a / 1e8:.3f}")
print(f"rough breakdown field (MV/cm): {BREAKDOWN / 1e8:.1f}")

# Finite screening by half-filled defect levels, blocked at both faces.
# Idealized: all levels have one energy and their charge is continuous,
# although the screening length is below the mean distance between levels.
v_t = kB * TEMP / e


def screening_length(levels):
    return np.sqrt(eps0 * EPS_T * v_t / (e * levels / 4))


def screened_permittivity(length):
    kept = 2 * length * np.tanh(T_T / (2 * length))
    return D / (D_A / EPS_A + N_T * kept / EPS_T)


length = screening_length(LEVELS)
surface_charge = cap * VOLT


def numerical_drop(sheet):
    """Voltage across one titania layer from the nonlinear Poisson equation."""
    slope = sheet * length / (eps0 * EPS_T * v_t)
    size = T_T / length
    s = np.linspace(0, size, 201)
    guess = np.vstack((-slope * np.sinh(s - size / 2) / np.cosh(size / 2),
                       -slope * np.cosh(s - size / 2) / np.cosh(size / 2)))
    guess = 0.8 * guess

    def equations(_, y):
        filling = 1 / (1 + np.exp(-y[0]))
        return np.vstack((y[1], 4 * (filling - 0.5)))

    def faces(a, b):
        return np.array([a[1] + slope, b[1] + slope])

    sol = solve_bvp(equations, faces, s, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return v_t * (sol.sol(0)[0] - sol.sol(size)[0])


def permittivity_from_drop(sheet):
    total = sheet * D_A / (eps0 * EPS_A) + N_T * numerical_drop(sheet)
    return sheet * D / (eps0 * total)


screened = screened_permittivity(length)
weak = permittivity_from_drop(0.01 * surface_charge)
full = permittivity_from_drop(surface_charge)
assert abs(weak / screened - 1) < 1e-5
assert abs(full / screened - 1) < 2e-3
assert eps_inf < screened < 2 * EPS_A
scarce = LEVELS / 1000
poor = screened_permittivity(screening_length(scarce))
print(f"defect levels (cm-3): {LEVELS / 1e6:.1e}")
print(f"temperature (K): {TEMP:.0f}")
print(f"screening length (nm): {length * 1e9:.3f}")
print(f"permittivity with screening, formula: {screened:.3f}")
print(f"same, nonlinear, ideal-limit charge at {VOLT:.0f} V: {full:.3f}")
print(f"shortfall from screening (%): {100 * (1 - screened / 18):.2f}")
used = surface_charge / (e * LEVELS / 2 * T_T)
print(f"share of layer's electrons displaced (%): {100 * used:.2f}")
print(f"scarce levels (cm-3): {scarce / 1e6:.1e}, screening length "
      f"{screening_length(scarce) * 1e9:.1f} nm")
print(f"permittivity with scarce levels: {poor:.3f}")

# Alumina leakage at 1 Hz
leaky = apparent(1.0, sig_a=SIGMA_A)
assert abs(-leaky.imag / (2 * SIGMA_A / (2 * np.pi * eps0)) - 1) < 0.01
assert abs(leaky.real - 18) < 1e-3
print(f"alumina conductivity (S/cm): {SIGMA_A / 100:.1e}")
print(f"with it at 1 Hz: real {leaky.real:.4f}, "
      f"loss tangent {-leaky.imag / leaky.real:.2e}")

# Tunnelling through one alumina layer, with a generous attempt rate
BARRIER, MASS, ATTEMPT = 2.0, 0.3, 1e13     # eV, electron masses, 1/s; rough


def decay(x):
    return np.sqrt(2 * MASS * m_e * e * (BARRIER - field_a * x)) / hbar


exponent = 2 * T_A * quad(lambda u: decay(u * T_A), 0, 1)[0]
tunnel = e * LEVELS / 2 * T_T * ATTEMPT * np.exp(-exponent)
leak = SIGMA_A * field_a
assert tunnel < 1e-3 * leak
print(f"tunnel barrier (eV), mass (m_e): {BARRIER}, {MASS}")
print(f"tunnel attempt rate (1/s): {ATTEMPT:.0e}")
print(f"tunnelling exponent: {exponent:.1f}")
print(f"tunnel current estimate (A/cm2): {tunnel / 1e4:.1e}")
print(f"ohmic alumina leakage (A/cm2): {leak / 1e4:.1e}")

# Cold operation: thermally activated titania conduction
ACTIVATION, COLD = 0.3, 233.0               # eV, K; rough
sig_cold = SIGMA * np.exp(-ACTIVATION * e / kB * (1 / COLD - 1 / TEMP))
cold_value = apparent(1e3, sig_t=sig_cold).real
f_cold = 1 / (2 * np.pi * debye_parameters(EPS_T, sig_cold)[2])
assert 17.9 < cold_value < 18
print(f"activation energy (eV), cold temperature (K): {ACTIVATION}, {COLD:.0f}")
print(f"cold relaxation frequency (kHz): {f_cold / 1e3:.2f}")
print(f"cold permittivity at 1 kHz: {cold_value:.4f}")

print("every check passed")
```

Output:

```
alumina, titania total (nm): 40.0 40.0
alumina, titania layer (nm): 8.0 10.0
permittivity alumina, titania: 9.0 40.0
titania conductivity (S/cm): 1.0e-05
high-frequency apparent permittivity: 14.694
relaxation step: 3.306
relaxation time (us): 0.434
relaxation frequency (kHz): 366.8
at 1.0 kHz: real 17.99998, loss 0.00901
at 100.0 kHz: real 17.77131, loss 0.83891
at 366.8 kHz: real 16.34694, loss 1.65306
at 1000.0 kHz: real 15.08601, loss 1.06896
at 100000.0 kHz: real 14.69392, loss 0.01213
titania 40: high-f 14.694, relax 366.84 kHz, at 1 kHz 17.99998
titania 400: high-f 17.604, relax 43.95 kHz, at 1 kHz 17.99980
titania 4000: high-f 17.960, relax 4.48 kHz, at 1 kHz 17.99809
bound on shortfall at 1 kHz: 0.00451
largest shortfall in scan: 0.00451, at titania permittivity 17783
after voltage step, t/tau = 0, 1, 3, 20: 14.6939 16.7837 17.8354 18.0000
conductivity ratio needed to exceed 18: 0.581
low-frequency capacitance (uF/cm2): 0.1992
alumina field at 2 V (MV/cm): 0.500
rough breakdown field (MV/cm): 6.0
defect levels (cm-3): 4.0e+20
temperature (K): 300
screening length (nm): 0.756
permittivity with screening, formula: 17.408
same, nonlinear, ideal-limit charge at 2 V: 17.407
shortfall from screening (%): 3.29
share of layer's electrons displaced (%): 1.24
scarce levels (cm-3): 4.0e+17, screening length 23.9 nm
permittivity with scarce levels: 14.733
alumina conductivity (S/cm): 1.0e-15
with it at 1 Hz: real 18.0000, loss tangent 2.00e-04
tunnel barrier (eV), mass (m_e): 2.0, 0.3
tunnel attempt rate (1/s): 1e+13
tunnelling exponent: 60.2
tunnel current estimate (A/cm2): 2.3e-18
ohmic alumina leakage (A/cm2): 5.0e-10
activation energy (eV), cold temperature (K): 0.3, 233
cold relaxation frequency (kHz): 13.04
cold permittivity at 1 kHz: 17.9807
every check passed
```
